# Gamma and Baldereschi-point sampling of a defect level in cubic supercells: verification in Python

```python
"""Defect band of a simple cubic supercell lattice (side L).

Result under test: with nearest-neighbour matrix element -t the level is
    E(k) = e0 - 2 t (cos kx L + cos ky L + cos kz L),
so Gamma gives e0 - 6 t and the Baldereschi point (pi/2L)(1,1,1) gives e0.
e0: on-site energy; t: hopping; theta = k L: Bloch phases along the axes.
A lattice of Gaussian wells -V0 exp(-r^2/a^2), solved in plane waves, tests
the result without assuming tight binding. Energies in eV, lengths in nm.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import LinearOperator, eigsh
from scipy.special import erfc, j0

# Rough inputs for a deep anion vacancy in a rocksalt oxide
lattice_parameter = 0.42
mass_ratio = 0.4
target_level = -2.5          # relative to the host conduction edge
well_range = 0.20
eps_static, eps_fast = 10.0, 3.0
temperature = 300.0
kinetic_factor = (const.hbar**2 / (2 * mass_ratio * const.m_e)
                  / const.e * 1e18)                 # hbar^2/2m*, eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm

GAMMA = np.zeros(3)
BALD = np.full(3, np.pi / 2)


def shell_vectors(representative):
    """All distinct signed permutations of an integer lattice vector."""
    found = set()
    for perm in itertools.permutations(representative):
        for signs in itertools.product((1, -1), repeat=3):
            found.add(tuple(s * p for s, p in zip(signs, perm)))
    return np.array(sorted(found))


def phase_sum(representative, theta):
    value = np.exp(1j * shell_vectors(representative) @ theta).sum()
    assert abs(value.imag) < 1e-12
    return value.real


# ---- Tight-binding lattice: real-space matrix on a 4 x 4 x 4 torus ----
ring = np.roll(np.eye(4), 1, axis=0) + np.roll(np.eye(4), -1, axis=0)
one = np.eye(4)
torus = -(np.kron(np.kron(ring, one), one)
          + np.kron(np.kron(one, ring), one)
          + np.kron(np.kron(one, one), ring))       # e0 = 0, t = 1
torus_levels = np.linalg.eigvalsh(torus)
sites = np.array(list(itertools.product(range(4), repeat=3)))
for theta in (GAMMA, BALD):
    bloch = np.exp(1j * sites @ theta)
    assert np.allclose(torus @ bloch, -phase_sum((1, 0, 0), theta) * bloch)
gamma_tb = -phase_sum((1, 0, 0), GAMMA)
bald_tb = -phase_sum((1, 0, 0), BALD)
assert abs(torus_levels[0] - gamma_tb) < 1e-10
assert abs(gamma_tb + 6) < 1e-12 and abs(bald_tb) < 1e-12
assert abs(torus_levels.mean()) < 1e-12

shells = [(1, 0, 0), (1, 1, 0), (1, 1, 1), (2, 0, 0)]
shell_gamma = [phase_sum(s, GAMMA) for s in shells]
shell_bald = [phase_sum(s, BALD) for s in shells]
assert np.allclose(shell_bald[:3], 0) and abs(shell_bald[3] + 6) < 1e-12
other_point = np.array([np.pi, np.pi / 2, 0.0])
other_sums = [phase_sum(s, other_point) for s in shells[:2]]
assert abs(other_sums[0]) < 1e-12 and abs(other_sums[1]) > 1


# ---- Transition levels from filling the sampled band ----
def total_energy(levels, electrons):
    """Energy per supercell, lowest levels filled, two spins per level."""
    levels = np.sort(np.ravel(levels))
    capacity = 2.0 / levels.size
    already = capacity * np.arange(levels.size)
    return np.sum(levels * np.clip(electrons - already, 0, capacity))


def transition_shifts(levels):
    energy = [total_energy(levels, n) for n in range(3)]
    return energy[1] - energy[0], energy[2] - energy[1]


angles = 2 * np.pi * (np.arange(60) + 0.5) / 60
c = np.cos(angles)
dense_band = -2 * (c[:, None, None] + c[None, :, None] + c[None, None, :])
shifts_gamma = transition_shifts(np.array([gamma_tb]))
shifts_bald = transition_shifts(np.array([bald_tb]))
shifts_dense = transition_shifts(dense_band)
assert np.allclose(shifts_gamma, -6) and np.allclose(shifts_bald, 0)
# Zone average of |E-e0| from the characteristic function of the band
start, stop = 1e-3, 200.0
integral = quad(lambda s: (1 - j0(2 * s)**3) / s**2, start, stop,
                limit=2000)[0]
mean_abs = 2 / np.pi * (integral + 3 * start + 1 / stop)
assert abs(shifts_dense[0] + mean_abs) < 3e-3
assert abs(shifts_dense[1] - mean_abs) < 3e-3


# ---- One isolated Gaussian well: radial grid with spectral accuracy ----
def isolated_level(depth, step=0.03, points=120):
    i = np.arange(1, points + 1)
    diff = i[:, None] - i[None, :]
    total = i[:, None] + i[None, :]
    safe = np.where(diff == 0, 1, diff)
    h = np.where(diff == 0, np.pi**2 / 3 - 0.5 / i[:, None]**2,
                 2.0 / safe**2 - 2.0 / total**2)
    h = kinetic_factor / step**2 * (-1.0)**np.abs(diff) * h
    h = h - np.diag(depth * np.exp(-(i * step / well_range)**2))
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0]


well_depth = brentq(lambda v: isolated_level(v) - target_level, 6, 60,
                    xtol=1e-11)
e_isolated = isolated_level(well_depth, step=0.024, points=160)
assert abs(e_isolated - target_level) < 1e-6
kappa = np.sqrt(-e_isolated / kinetic_factor)


# ---- Periodic lattice of the same wells: plane waves in 3D ----
def lattice_level(cells, theta, extra=0):
    side = cells * lattice_parameter
    n = np.arange(-3 * cells - extra, 3 * cells + extra + 1)
    size = n.size
    q2 = [((2 * np.pi * n + angle) / side)**2 for angle in theta]
    k2 = (q2[0][:, None, None] + q2[1][None, :, None]
          + q2[2][None, None, :])
    g = 2 * np.pi * (n[:, None] - n[None, :]) / side
    w = (np.sqrt(np.pi) * well_range / side
         * np.exp(-(g * well_range)**2 / 4))

    def apply(vector):
        x = np.asarray(vector).reshape(size, size, size)
        y = x
        for _ in range(3):       # three cyclic contractions restore order
            y = np.tensordot(w, y, axes=(1, 2))
        return (kinetic_factor * k2 * x - well_depth * y).ravel()

    operator = LinearOperator((size**3, size**3), matvec=apply, dtype=float)
    guess = np.exp(-k2 * well_range**2 / 4).ravel()
    return eigsh(operator, k=1, which='SA', v0=guess, ncv=50, tol=1e-7,
                 return_eigenvectors=False)[0]


def sampled_band(cells):
    """Band at phases 0, pi/2, pi; cubic symmetry leaves ten points."""
    return {p: lattice_level(cells, np.array(p) * np.pi / 2)
            for p in itertools.combinations_with_replacement(range(3), 3)}


def fourier_coefficient(band, vector):
    """Estimate of h(R) from the 4 x 4 x 4 mesh, including aliasing."""
    weights = (0.25, 0.5, 0.25)
    value = 0.0
    for p in itertools.product(range(3), repeat=3):
        factor = np.prod([weights[i] * np.cos(m * i * np.pi / 2)
                          for i, m in zip(p, vector)])
        value += factor * band[tuple(sorted(p))]
    # +2 and -2 cannot be told apart on four points per axis
    return value / 2**sum(m == 2 for m in vector)


bands = {2: sampled_band(2), 3: sampled_band(3)}
bands[4] = {(i, i, i): lattice_level(4, np.full(3, i * np.pi / 2))
            for i in range(3)}
assert abs(lattice_level(2, GAMMA, extra=2) - bands[2][0, 0, 0]) < 5e-5

gamma_shift, bald_shift, half_width = {}, {}, {}
for cells, band in bands.items():
    gamma_shift[cells] = band[0, 0, 0] - e_isolated
    bald_shift[cells] = band[1, 1, 1] - e_isolated
    half_width[cells] = (band[2, 2, 2] - band[0, 0, 0]) / 2
    assert gamma_shift[cells] < 0
    assert abs(bald_shift[cells]) < 0.1 * abs(gamma_shift[cells])

centre, hopping = {}, {}
for cells in (2, 3):
    centre[cells] = fourier_coefficient(bands[cells], (0, 0, 0))
    hopping[cells] = [-fourier_coefficient(bands[cells], s) for s in shells]
# Effective hoppings must predict a point that did not determine them
test_theta = 2 * np.pi * np.array([0.11, 0.23, 0.37])
predicted = centre[3] - sum(h * phase_sum(s, test_theta)
                            for h, s in zip(hopping[3], shells))
direct = lattice_level(3, test_theta)
assert abs(predicted - direct) < 0.03 * 6 * hopping[3][0]
assert abs(gamma_shift[3] + 6 * hopping[3][0]) < 0.2 * abs(gamma_shift[3])

# Exponential tail predicts how the bandwidth falls from 3 to 4 cells
width_ratio = half_width[4] / half_width[3]
tail_ratio = np.exp(-kappa * lattice_parameter) * 3 / 4
assert abs(width_ratio / tail_ratio - 1) < 0.06


# ---- Sizes of effects outside the one-electron band model ----
def madelung(eta):
    """Simple cubic point charges in a neutralizing background, side 1."""
    r = np.array([v for v in itertools.product(range(-5, 6), repeat=3)
                  if any(v)], dtype=float)
    d = np.linalg.norm(r, axis=1)
    g2 = (2 * np.pi * d)**2
    return -(np.sum(erfc(eta * d) / d)
             + np.sum(4 * np.pi / g2 * np.exp(-g2 / (4 * eta**2)))
             - np.pi / eta**2 - 2 * eta / np.sqrt(np.pi))


alpha = madelung(2.0)
assert abs(alpha - madelung(1.6)) < 1e-9
side_two = 2 * lattice_parameter
image_energy = alpha * coulomb / (2 * eps_static * side_two)
reference_error = kinetic_factor * 3 * (np.pi / (2 * side_two))**2
radius = lattice_parameter / 2
repulsion = coulomb / (eps_fast * radius)
relaxation = coulomb / (2 * radius) * (1 / eps_fast - 1 / eps_static)
thermal = const.k * temperature / const.e

print(f"Lattice parameter (rough input): {lattice_parameter:.2f} nm")
print(f"Effective mass (rough input): {mass_ratio:.2f} electron masses")
print(f"Static, fast dielectric constants: {eps_static:.0f}, {eps_fast:.0f}")
print(f"Well range a: {well_range:.2f} nm")
print(f"Well depth V0, solved for: {well_depth:.3f} eV")
print(f"Isolated level from conduction edge: {e_isolated:.4f} eV")
print(f"Tail decay constant kappa: {kappa:.3f} 1/nm")
print(f"Tight binding, Gamma shift: {gamma_tb:.3f} t")
print(f"Tight binding, Baldereschi shift: {abs(bald_tb):.3f} t")
print("Phase sums for shells 100, 110, 111, 200:")
print("  Gamma:", " ".join(f"{round(x):d}" for x in shell_gamma))
print("  Baldereschi:", " ".join(f"{round(x):d}" for x in shell_bald))
print("  phases (pi,pi/2,0), shells 100 and 110:",
      " ".join(f"{round(x):d}" for x in other_sums))
print("Shifts of (2+/+) and (+/0), in units of t:")
for name, pair in (("Gamma", shifts_gamma), ("Baldereschi", shifts_bald),
                   ("dense mesh, Fermi filling", shifts_dense)):
    print(f"  {name}: {pair[0] + 0.0:.3f}, {pair[1] + 0.0:.3f}")
print(f"Zone average of |E-e0|, Bessel integral: {mean_abs:.4f} t")
for cells in (2, 3, 4):
    print(f"Well lattice, L = {cells * lattice_parameter:.2f} nm:")
    print(f"  Gamma level minus isolated: {1e3 * gamma_shift[cells]:.3f} meV")
    print(f"  Baldereschi minus isolated: {1e3 * bald_shift[cells]:.3f} meV")
    print(f"  half of E(R)-E(Gamma): {1e3 * half_width[cells]:.3f} meV")
    if cells in hopping:
        print("  mesh estimates of t to 100, 110, 111, 200:",
              " ".join(f"{1e3 * h:.4f}" for h in hopping[cells]), "meV")
        print(f"  6t, nearest neighbours, same mesh: {6e3 * hopping[cells][0]:.3f} meV")
        print("  average over four points per axis minus isolated:",
              f"{1e3 * (centre[cells] - e_isolated):.3f} meV")
print(f"Off-mesh level, L = 1.26 nm, direct: {direct:.6f} eV")
print(f"Off-mesh level from four hoppings: {predicted:.6f} eV")
print(f"Width ratio, 4 to 3 cells, computed: {width_ratio:.4f}")
print(f"Width ratio from exponential tail: {tail_ratio:.4f}")
print(f"Simple cubic Madelung constant: {alpha:.4f}")
print(f"Neglected effects, L = {side_two:.2f} nm where L enters:")
print(f"  image-charge energy for charge 1: {image_energy:.3f} eV")
print(f"  host edge wrongly taken at k_B, parabolic band: {reference_error:.3f} eV")
print(f"  radius used in the next two estimates: {radius:.2f} nm")
print(f"  on-site repulsion, rough: {repulsion:.2f} eV")
print(f"  lattice relaxation, rough: {relaxation:.2f} eV")
print(f"  thermal energy at {temperature:.0f} K: {thermal:.4f} eV")
print("tests ok")
```

Printed output:

```
Lattice parameter (rough input): 0.42 nm
Effective mass (rough input): 0.40 electron masses
Static, fast dielectric constants: 10, 3
Well range a: 0.20 nm
Well depth V0, solved for: 16.197 eV
Isolated level from conduction edge: -2.5000 eV
Tail decay constant kappa: 5.123 1/nm
Tight binding, Gamma shift: -6.000 t
Tight binding, Baldereschi shift: 0.000 t
Phase sums for shells 100, 110, 111, 200:
  Gamma: 6 12 8 6
  Baldereschi: 0 0 0 -6
  phases (pi,pi/2,0), shells 100 and 110: 0 -4
Shifts of (2+/+) and (+/0), in units of t:
  Gamma: -6.000, -6.000
  Baldereschi: -0.000, -0.000
  dense mesh, Fermi filling: -2.005, 2.005
Zone average of |E-e0|, Bessel integral: 2.0048 t
Well lattice, L = 0.84 nm:
  Gamma level minus isolated: -421.263 meV
  Baldereschi minus isolated: -13.711 meV
  half of E(R)-E(Gamma): 396.796 meV
  mesh estimates of t to 100, 110, 111, 200: 66.8440 3.5251 0.3482 -2.5342 meV
  6t, nearest neighbours, same mesh: 401.064 meV
  average over four points per axis minus isolated: 1.665 meV
Well lattice, L = 1.26 nm:
  Gamma level minus isolated: -33.676 meV
  Baldereschi minus isolated: -0.057 meV
  half of E(R)-E(Gamma): 31.478 meV
  mesh estimates of t to 100, 110, 111, 200: 5.2301 0.2046 0.0185 -0.0256 meV
  6t, nearest neighbours, same mesh: 31.381 meV
  average over four points per axis minus isolated: 0.096 meV
Well lattice, L = 1.68 nm:
  Gamma level minus isolated: -2.844 meV
  Baldereschi minus isolated: -0.000 meV
  half of E(R)-E(Gamma): 2.744 meV
Off-mesh level, L = 1.26 nm, direct: -2.501726 eV
Off-mesh level from four hoppings: -2.501725 eV
Width ratio, 4 to 3 cells, computed: 0.0872
Width ratio from exponential tail: 0.0872
Simple cubic Madelung constant: 2.8373
Neglected effects, L = 0.84 nm where L enters:
  image-charge energy for charge 1: 0.243 eV
  host edge wrongly taken at k_B, parabolic band: 0.999 eV
  radius used in the next two estimates: 0.21 nm
  on-site repulsion, rough: 2.29 eV
  lattice relaxation, rough: 0.80 eV
  thermal energy at 300 K: 0.0259 eV
tests ok
```
